The cost of straightening the Si-O-Si bridge in disiloxane

**Question**

An interstitial oxygen atom in silicon bridges two silicon atoms. Disiloxane, H₃Si-O-SiH₃, is a free molecule with the same bridge. Let θ be its Si-O-Si angle, β = 180° − θ the bend, and r the common Si-O length. The nuclei are fixed in the electronic ground state and E(θ, r) is the energy. Define

V(θ) = min over r of E(θ, r),  B = V(180°) − min over θ of V(θ).

B is the linearisation cost. During the scan the silyl groups are rigid, with Si-H = 0.148 nm and O-Si-H = 109.5°, and their in-plane hydrogens point away from the far silicon.

The values of V(θ) − V(180°) below, in meV, come from surfaces fitted to Hartree-Fock (HF) and second-order Møller-Plesset (MP2) energies in two polarised triple-zeta bases. MP2 leaves the eleven core orbitals uncorrelated. The second decimal is kept for the arithmetic and does not express physical accuracy.

θ: 160°, 150°, 140°, 120°
HF/def2-TZVP: 0.68, 8.88, 35.20, 220.68
MP2/def2-TZVP: −9.67, −16.13, −13.56, 82.86
HF/6-311G**: 12.22, 33.97, 77.46, 297.77
MP2/6-311G**: −4.09, −2.11, 13.54, 136.10

(a) Starting from the spin-orbital formula, derive the closed-shell MP2 energy.

(b) Near r₀ = 0.163 nm, with x = β² and y = r − r₀, the surface is modelled by

E = c₀ + c₁x + c₂x² + c₃x³ + (c₄ + c₅x)y + c₆y², c₆ > 0.

Eliminate y. Discuss the use of even powers of β.

(c) Find B for all four calculations and show that it is below 0.1 eV.

(d) In MP2/6-31G*, with r held at 0.163 nm, opening the silyl groups lowers the linear form by 2.21 meV and the bent form by 1.76 meV. Tilting them lowers the bent form by a further 2.67 meV. Turning one silyl group by 60° raises the linear form by 6.35 meV. What do these numbers do to the result?

(e) Derive the inverse inertia of the bend, treating each silyl group as a point mass, and compare B with the zero-point and thermal energies.

(f) Suppose the silicon atoms are clamped at their bent separation. In MP2/6-311G** the linear form then lies 33.83 meV above the bent minimum, at a silicon separation of 0.3217 nm. The relaxed linear bond is 0.1636 nm in this basis and 0.1631 nm in def2-TZVP; the bent bond is 0.1641 nm in both. Estimate the clamped cost in def2-TZVP and discuss oxygen in silicon.

**Model answers**

**(a) The correlation energy**

For spin orbitals I, J (occupied) and A, B (empty),

E₂ = ¼ Σ |⟨IJ||AB⟩|² / D, D = e_i + e_j − e_a − e_b.

D is negative, because occupied levels lie below empty ones. For real spatial orbitals write K = (ia|jb) and X = (ib|ja).

If I and J have opposite spins, A and B must carry the same two spins. One assignment leaves only K and the other only X. There are two choices for the spins of I and J, so

E_os = ¼ · 2 Σ (K² + X²)/D = Σ K²/D.

The last step holds because exchanging the labels a and b turns X into K and leaves D unchanged.

If the spins are equal, both integrals survive with opposite signs, again for two spin choices:

E_ss = ¼ · 2 Σ (K − X)²/D = ½ Σ (K² + X² − 2KX)/D = Σ K(K − X)/D.

Adding the two parts gives

E₂ = Σ_{ijab} K(2K − X)/D.

The total MP2 energy is the HF energy plus E₂. With frozen cores, i and j run over valence orbitals.

**(b) Relaxing the bond length**

At fixed x the condition for a stationary energy is

∂E/∂y = c₄ + c₅x + 2c₆y = 0, so y* = −(c₄ + c₅x)/(2c₆).

This is a minimum because c₆ > 0. On substitution, the linear term gives −(c₄ + c₅x)²/(2c₆) and the quadratic term gives +(c₄ + c₅x)²/(4c₆). Hence

V = c₀ + c₁x + c₂x² + c₃x³ − (c₄ + c₅x)²/(4c₆).

The square contains no power above x², so the relaxed profile is still a cubic in x.

The linear reference form has a threefold axis. Bends in directions 120° apart are therefore equivalent, which forbids a term linear in the bend and makes the quadratic term independent of direction. A term in |β|³ that depends on direction is allowed by this symmetry, and the model omits it. The omission is an approximation. Along the scanned bend direction the fit can be tested: a def2-TZVP energy computed at θ = 150° and r = 0.162 nm, a geometry not used in the fit, differed from the model by at most 0.24 meV among the methods compared. This checks the def2-TZVP interpolation near that point, not the 6-311G** surface or the omitted dependence on direction.

**(c) The linearisation cost**

Measure x in units of (20°)² by setting s = (β/20°)². The angles 160°, 150°, 140° and 120° become s = 1, 2.25, 4 and 9. Since V is cubic in x,

V(s) − V(0) = a s + b s² + c s³.

Take MP2/def2-TZVP. Dividing the data at s = 1, 4 and 9 by s gives −9.670, −3.390 and 9.207, which are values of a + bs + cs². Their divided differences are

(−3.390 + 9.670)/3 = 2.093, (9.207 + 3.390)/5 = 2.519.

These equal b + 5c and b + 13c, so

c = (2.519 − 2.093)/8 = 0.053,
b = 2.093 − 5c = 1.827,
a = −9.670 − b − c = −11.550 meV.

At the unused point s = 2.25 the cubic gives −16.13 meV, as tabulated. This confirms the arithmetic; it is not a new test of the surface, since all the tabulated values lie on the same cubic.

The stationary condition a + 2bs + 3cs² = 0 has the positive root

s = [−b + √(b² − 3ac)]/(3c) = 2.815.

Thus β = 20° × √2.815 = 33.6° and θ = 146.4°. The depth there is

V(s) − V(0) = 2.815 × (−11.550 + 5.143 + 0.422) = −16.85 meV.

The same steps for all four profiles give, in meV:

HF/def2-TZVP: a = −1.8, b = 2.4, c = 0.05; θ = 168°, B = 0.3
MP2/def2-TZVP: a = −11.6, b = 1.8, c = 0.05; θ = 146°, B = 17
HF/6-311G**: a = 10.0, b = 2.2, c = 0.05; θ = 180°, B = 0
MP2/6-311G**: a = −6.7, b = 2.6, c = −0.02; θ = 157°, B = 4

The largest cost is 17 meV, or 0.017 eV, so B < 0.1 eV in each of these calculations. This value comes from the fitted surface. The MP2/def2-TZVP energy difference taken directly between the linear and bent geometries, with an auxiliary basis designed for MP2, is 16.4 meV, so the figure is uncertain by about 0.5 meV even within this method and basis.

The sign of a decides whether the linear form is stable against a small bend. When |a| is small and b > 0, the cubic term can be dropped. Then s = −a/(2b), and

B ≈ a²/(4b) for a < 0.

For a ≥ 0, with the cubic term still negligible, B = 0. The cost therefore grows from zero as the square of the instability. For MP2/def2-TZVP the estimate is 11.55²/(4 × 1.827) = 18 meV, close to the full 17 meV.

Adding MP2 correlation lowers a by about 10 meV in def2-TZVP and 17 meV in 6-311G**. Changing the basis from 6-311G** to def2-TZVP lowers it by about 12 meV in HF and 5 meV in MP2. The equilibrium angle is thus sensitive to both choices, while the statement B < 0.1 eV is not.

The HF/def2-TZVP cost of 0.3 meV is comparable with the 0.24 meV surface error, so that calculation does not establish a bent minimum.

**(d) Silyl relaxation and correlation**

Lowering the bent form raises B, and lowering the linear form reduces it. The shift is

ΔB = 1.76 + 2.67 − 2.21 = 2.2 meV,

which takes the MP2/def2-TZVP value from 17 to about 19 meV. This treats opening and tilting as independent, keeps the Si-H length fixed and transfers the effect from a smaller basis.

The torsion result says that, of the two orientations computed, the one used in the scan is lower at θ = 180°. Even if the linear form were forced into the higher orientation, the cost would be about 19 + 6 = 25 meV.

Spin-component-scaled MP2, which weights E_os by 1.2 and E_ss by 1/3, lowers B by 3.4 meV in def2-TZVP. This indicates sensitivity to the treatment of correlation but does not bound the missing higher-order terms. Basis incompleteness also remains. These omissions would together have to add about 80 meV to overturn the conclusion, several times any shift found here.

**(e) Motion across the linear form**

Let the oxygen move sideways by u_O and both silyl groups by u_S. For a small bend each bond tilts by (u_O − u_S)/r, so β = 2w/r with w = u_O − u_S. With no net momentum, the kinetic energy is ½μẇ², where

1/μ = 1/m_O + 1/(2m_S).

Since ẇ = rβ̇/2, the inertia for β is μr²/4, and its inverse is

G = 4/(μr²) = (4/m_O + 2/m_S)/r².

With m_O = 16.0 u, m_S = 31.0 u and r = 0.1641 nm, ħ²G = 0.49 meV rad². The bend can point in any direction around the axis, so the ground state, which has no angular momentum about that axis, obeys

−(ħ²G/2)(1/β) d/dβ(β dψ/dβ) + [V(β) − V_min]ψ = E₀ψ.

Numerical solution for the MP2/def2-TZVP profile gives E₀ = 6.4 meV. The linear form lies 17 meV above the minimum, hence about 10 meV above this level. Where V − V_min exceeds E₀, the equation gives (1/β) d/dβ(β dψ/dβ) the same sign as ψ. Hence |ψ| has a local minimum at β = 0 and is largest at a bent geometry, but it does not vanish at the linear form.

At 300 K, kT = 26 meV exceeds B. The classical Boltzmann factor of the linear form relative to the minimum is exp(−16.85/25.85) = 0.52, so in this model the linear form is thermally accessible. The factor compares probability densities at two points of a two-dimensional bend. It does not say how often the bridge passes through linearity, since the bend can also change direction by going around the linear form. The constant G is the small-bend value. As β grows the silyl masses also move along the axis, the inertia becomes (r²/4)[μ cos²(β/2) + 2m_S sin²(β/2)], and ħ²G falls to 0.37 meV rad² at the minimum, which lowers E₀ to about 5.5 meV. Treating the silyl groups as rigid bodies that turn with the bonds lowers it further, to about 5 meV. The model also ignores any dependence of V on the bend direction.

**(f) Clamped silicon atoms**

At fixed silicon separation d, the linear form must have r = d/2. In MP2/6-311G** this is 0.3217/2 ≈ 0.16085 nm, a compression of about 0.00275 nm from the relaxed linear bond. Beyond the free cost of 4.3 meV, the compression costs 33.8 − 4.3 = 29.5 meV. Writing this as C(Δr)²,

C ≈ 29.5/(0.00275)² ≈ 3.9 × 10⁶ meV/nm².

In def2-TZVP the bent geometry gives

d/2 = 0.1641 × sin(73.2°) = 0.1571 nm,

so Δr = 0.1631 − 0.1571 = 0.0060 nm. If C carries over, the clamped cost is

17 + 3.9 × 10⁶ × (0.0060)² ≈ 160 meV = 0.16 eV.

This is a harmonic estimate, not a direct calculation, and rounding of the lengths alone makes it uncertain by about a tenth. It nevertheless suggests that the 0.1 eV limit can fail when the silicon atoms cannot move apart. The rise is steep because, for a small bend of a bond of length r, r − d/2 ≈ rβ²/8. By part (b) the change of the relaxed bond length on bending is also proportional to β². Hence Δr grows as β² and the compression energy roughly as β⁴, where β is the bend at the minimum.

In crystalline silicon, neighbouring atoms are about 0.235 nm apart before oxygen enters. The bent bridge in the molecule spans 0.314 to 0.322 nm in the two MP2 calculations, so the lattice must yield by about 0.08 to 0.09 nm to hold a similar unit. The back bonds then push the two silicon atoms together, a force absent from disiloxane. The definition of B assumes that the silicon atoms can move apart freely, and the real material breaks that assumption. Rigid clamping moves the cost from 4 to 34 meV in one basis and, by the estimate above, from 17 to about 160 meV in the other. A real lattice is neither free nor rigid, and because it is already strained these figures do not strictly bracket its value. Nor is B the barrier to oxygen diffusion, roughly 2.5 eV, which involves breaking a Si-O bond and moving to another bridge. The result supports a soft bending motion of the free Si-O-Si unit; its size in a wafer requires a calculation that includes the surrounding lattice.

The numerical output below gives the computed values to more digits.

Computed results

```
Initial Si-O length 0.163 nm; Si-H length 0.148 nm
Rigid O-Si-H angle 109.5 deg
Basis def2-tzvp: 141 functions
  HF: minimum 167.9 deg, Si-O 0.1610 nm
    linear Si-O 0.1609 nm; cost 0.33 meV = 0.0003 eV
    V at 180,160,150,140,120 deg (meV): 0.33, 1.01, 9.21, 35.53, 221.01
  MP2: minimum 146.4 deg, Si-O 0.1641 nm
    linear Si-O 0.1631 nm; cost 16.85 meV = 0.0168 eV
    V at 180,160,150,140,120 deg (meV): 16.85, 7.18, 0.72, 3.29, 99.71
  SCS-MP2: minimum 148.4 deg, Si-O 0.1639 nm
    linear Si-O 0.1631 nm; cost 13.46 meV = 0.0135 eV
Basis 6-311g**: 106 functions
  HF: minimum 180.0 deg, Si-O 0.1622 nm
    linear Si-O 0.1622 nm; cost 0.00 meV = 0.0000 eV
    V at 180,160,150,140,120 deg (meV): 0.00, 12.22, 33.97, 77.46, 297.77
  MP2: minimum 157.2 deg, Si-O 0.1641 nm
    linear Si-O 0.1636 nm; cost 4.33 meV = 0.0043 eV
    V at 180,160,150,140,120 deg (meV): 4.33, 0.24, 2.22, 17.87, 140.43
  SCS-MP2: minimum 160.2 deg, Si-O 0.1640 nm
    linear Si-O 0.1636 nm; cost 2.38 meV = 0.0024 eV
Held-out surface error at 150 deg, 0.162 nm: 0.241 meV
Density-fitting error in energy difference: 0.1040 meV
Neglected effects, MP2/6-31G* estimates:
  silyl opening gain, linear 2.212 meV
  silyl opening gain, bent 1.758 meV
  silyl tilt gain, bent 2.674 meV
  resulting shift of linearisation cost 2.220 meV
  60 deg silyl torsion at linear form 6.352 meV
MP2/def2-TZVP cost with silyl shift 19.07 meV
SCS-MP2 minus MP2 cost, def2-TZVP: -3.39 meV
Point masses: O 15.995 u, silyl 31.001 u
Bending hbar^2 G: 0.4886 meV rad^2
MP2 bend ground energy above minimum 6.42 meV
Thermal energy kT at 300 K: 25.85 meV
Clamped Si-Si distance, MP2/6-311G**: 0.3217 nm
Compressed linear Si-O length: 0.1608 nm
Linearisation cost with clamped Si atoms: 33.83 meV
```
